# Three n = 2 Dirac levels of superheavy nuclei, Z = 100 to 185

## Problem

One electron moves in the field of a fixed nucleus of charge $Z$, a uniformly charged sphere of radius $R=r_0A^{1/3}$ with $r_0=1.2\times10^{-5}$ angstrom and $A=2.5Z$. Find the energies of $2s_{1/2}$, $2p_{1/2}$ and $2p_{3/2}$ for $Z$ from 100 to 185. Is each level bound over the whole range, and how strongly does the size of the nucleus matter for each?

Other electrons, radiative corrections and nuclear recoil are left out. The algebra is in atomic units, with $c=1/\alpha\approx137.04$ and $\zeta=Z/c$. The energy $W$ includes the rest energy, and $E=W-c^2$. Bound levels lie in the gap $-c^2<W<c^2$, that is, between $E=-1\,021\,998$ eV and $E=0$.

**Potential.** Inside the sphere the enclosed charge is $Zr^3/R^3$, so $V'=Zr/R^3$. Joining to $V(R)=-Z/R$ gives

$$V=-\frac{Z}{2R}\left(3-\frac{r^2}{R^2}\right)\ (r<R),\qquad V=-\frac Zr\ (r>R).$$

**Radial equations.** Write the spinor as $\psi=\frac1r(G\,\Omega_\kappa,\ iF\,\Omega_{-\kappa})$, where $\boldsymbol\sigma\cdot\mathbf L\,\Omega_\kappa=-(\kappa+1)\Omega_\kappa$ and $\sigma_r\Omega_\kappa=-\Omega_{-\kappa}$. Then $\kappa=-1,+1,-2$ for $s_{1/2},p_{1/2},p_{3/2}$. From $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$,

$$\boldsymbol\sigma\cdot\mathbf p\,\frac Gr\Omega_\kappa=\frac ir\left(G'+\frac{\kappa}{r}G\right)\Omega_{-\kappa}.$$

The same rule with $\kappa\to-\kappa$ serves for $F$. The lower and upper rows of the Dirac equation become

$$G'=-\frac\kappa rG+\frac{W-V+c^2}{c}F,\qquad F'=\frac\kappa rF-\frac{W-V-c^2}{c}G. \tag{1}$$

## A tempting solution

A $p$ wave vanishes at the origin like $r$, so its density there goes like $r^2$. The nucleus is tiny: $R=7.6\times10^{-5}$ angstrom at $Z=100$. Nuclear size should therefore matter for $2s_{1/2}$ alone, and both $p$ levels can be taken from the point-charge formula.

To obtain that formula, put $V=-Z/r$ and define $p=(c^2+W)/c$, $q=(c^2-W)/c$, $\lambda=\sqrt{pq}$. Insert

$$G=e^{-\lambda r}r^\gamma\sum_n g_nr^n,\qquad F=e^{-\lambda r}r^\gamma\sum_n f_nr^n$$

in (1) and compare powers of $r$:

$$(n+\gamma+\kappa)g_n-\zeta f_n=\lambda g_{n-1}+pf_{n-1},$$
$$(n+\gamma-\kappa)f_n+\zeta g_n=\lambda f_{n-1}+qg_{n-1}.$$

For $n=0$ the right sides vanish. A nonzero solution needs $\gamma^2-\kappa^2+\zeta^2=0$, so $\gamma=\sqrt{\kappa^2-\zeta^2}$.

For large $n$ the recursion multiplies the coefficients by $2\lambda/n$, so an endless series grows like $e^{2\lambda r}$ and spoils the decay. It must stop at some $n=N$, which requires $\lambda g_N+pf_N=0$, or $f_N=-(q/\lambda)g_N$. Because $pq=\lambda^2$, $q$ times the first right side equals $\lambda$ times the second. The left sides at $n=N$ obey the same relation:

$$q\left[(N+\gamma+\kappa)g_N-\zeta f_N\right]=\lambda\left[(N+\gamma-\kappa)f_N+\zeta g_N\right].$$

Inserting $f_N$ and collecting terms gives $2q(N+\gamma)=\zeta(\lambda-q^2/\lambda)$. Multiplication by $\lambda/q$ turns this into $2\lambda(N+\gamma)=\zeta(p-q)=2\zeta W/c$. Squaring and solving for $W$,

$$W=c^2\left[1+\frac{\zeta^2}{(N+\gamma)^2}\right]^{-1/2}.$$

For $N=0$ the first $n=0$ equation, $(\gamma+\kappa)g_0=\zeta f_0$, together with $f_0=-(q/\lambda)g_0$ requires $\gamma+\kappa<0$, which is possible only for $\kappa<0$. So $N=0$ gives $1s_{1/2}$ and $2p_{3/2}$, while the lowest level with $\kappa=+1$ has $N=1$. Both $2s_{1/2}$ and $2p_{1/2}$ therefore have $N=1$, and $2p_{3/2}$ has $N=0$. With $(1+\gamma)^2+\zeta^2=2(1+\gamma)$ in the first case and $\gamma^2+\zeta^2=4$ in the second,

$$W_{2s_{1/2}}=W_{2p_{1/2}}=c^2\sqrt{\frac{1+\gamma}{2}},\qquad W_{2p_{3/2}}=c^2\sqrt{1-\frac{\zeta^2}{4}}. \tag{2}$$

The tempting conclusion follows. As $Z\to137$, $\gamma\to0$ and $2p_{1/2}$ sinks to

$$E=\left(\tfrac1{\sqrt2}-1\right)\times510\,999\ \text{eV}\approx-149\,700\ \text{eV}.$$

Beyond that charge (2) is complex, so the level no longer exists. It never comes near the lower edge of the gap.

## Where it fails

Formula (2) is right for a point charge with $\zeta<|\kappa|$, provided the solution $r^{+\gamma}$ is taken at the origin. For $\gamma<\tfrac12$, which for $|\kappa|=1$ means $Z>118.7$, the solution $r^{-\gamma}$ is square integrable too, and $r^{+\gamma}$ is singled out by its finite mean potential energy. The fault is the claim that a $p_{1/2}$ electron avoids the nucleus. That claim concerns the large component. The small component carries $\Omega_{-\kappa}$, and for $p_{1/2}$ this is $\Omega_{-1}$, an $s$ function.

The exponent confirms it. Near a point charge both $G$ and $F$ behave as $r^\gamma$, and $\gamma$ contains $\kappa^2$, not $\kappa$. The density per volume, $(G^2+F^2)/(4\pi r^2)\propto r^{2\gamma-2}$, has the same power for $p_{1/2}$ as for $s_{1/2}$. At $Z=100$, $2\gamma=1.3675$, so the density grows like $r^{-0.63}$ towards the centre instead of vanishing like $r^2$.

**The size shift.** Let $G_0,F_0,W_0,V_0$ belong to the point nucleus and $G,F,W,V$ to the sphere. In the derivative of $G_0F-F_0G$ the $\kappa$ terms cancel, and (1) leaves

$$(G_0F-F_0G)'=\frac{(W_0-W)+(V-V_0)}{c}\,(G_0G+F_0F).$$

The bracket on the left vanishes at both ends, so integration gives

$$W-W_0=\frac{\int_0^R(V-V_0)(G_0G+F_0F)\,dr}{\int_0^\infty(G_0G+F_0F)\,dr}. \tag{3}$$

For small $R$, $W$ and $c^2$ are negligible beside $Z/r$ near the nucleus. The functions then have the form $R^\gamma$ times a function of $r/R$, while $V-V_0$ is $Z/R$ times such a function. The numerator scales as $R^{2\gamma}$.

For $Z=100$ the shifts, from numerical solution of (1) for the sphere, are 92.5 eV for $2s_{1/2}$ and 13.9 eV for $2p_{1/2}$. Both are counted from the common point value $-42\,141$ eV. With the radius reduced to a tenth and a hundredth, the splitting falls from 3.50 to 0.151 eV, a power 1.366 of $R$, close to $2\gamma$.

For $2p_{3/2}$, $\zeta^2=1-\gamma^2$ with $2\gamma=1.3675$ gives $\zeta^2=0.5325$, so the exponent is $2\sqrt{4-0.5325}=3.72$. Its shift is $5.5\times10^{-5}$ eV. The two $p$ levels thus differ in sensitivity by a factor of about $2.5\times10^5$.

**The end at $Z=137$.** For $\zeta>1$ and $|\kappa|=1$ put $\gamma=i\nu$. The two solutions near a point charge, $r^{i\nu}$ and $r^{-i\nu}$, both oscillate in $\ln r$ with constant modulus, and nothing selects one of them. The point-charge problem has lost its boundary condition. A sphere restores it, since $V$ is finite at the centre and one solution of (1) is regular there. The level therefore need not stop at 137, and its energy has to be found with the sphere in place.

## The right solution

### An angle to integrate

Let $G=\rho\cos\theta$ and $F=\rho\sin\theta$. Then $\theta'=(GF'-FG')/\rho^2$ and $(\ln\rho)'=(GG'+FF')/\rho^2$. Inserting (1),

$$\theta'=\frac\kappa r\sin2\theta-\frac{W-V}{c}+c\cos2\theta, \tag{4}$$
$$(\ln\rho)'=-\frac\kappa r\cos2\theta+c\sin2\theta. \tag{5}$$

At the centre of the sphere the regular solution has $G\propto r^{|\kappa|}$ with $F$ one power higher if $\kappa<0$, and $F\propto r^{\kappa}$ with $G$ one power higher if $\kappa>0$. Hence $\theta(0)=0$ for $\kappa<0$ and $\pi/2$ for $\kappa>0$. At large $r$ decay requires $-\lambda G=pF$, so $\tan\theta=-\sqrt{(c^2-W)/(c^2+W)}$, and $\theta$ is taken between $-\pi/2$ and 0.

Integrate (4) from both ends to a middle radius $r_m$ and form $D(W)=\theta_{\rm out}-\theta_{\rm in}$. The pieces join smoothly when $D=-n\pi$. At a zero of $G$, (4) gives $\theta'=-(W-V+c^2)/c<0$, so $\theta$ passes each such point downwards, and $n$ counts the nodes of $G$. The required values are $n=1$ for $2s_{1/2}$ and $n=0$ for both $2p$ levels.

To see how $D$ depends on $W$, let $u=\partial\theta/\partial W$. Differentiating (4) gives $u'=\left(\frac{2\kappa}r\cos2\theta-2c\sin2\theta\right)u-\frac1c$. By (5) the bracket is $-2(\ln\rho)'$, so

$$(\rho^2u)'=-\frac{\rho^2}{c}.$$

Integrate from the centre for $\theta_{\rm out}$ and from infinity for $\theta_{\rm in}$, with $\rho$ scaled to agree at $r_m$:

$$\frac{dD}{dW}=-\frac{1}{c\,\rho^2(r_m)}\int_0^\infty\rho^2\,dr<0. \tag{6}$$

Each $n$ thus gives at most one level. If $D+n\pi$ is already negative at $W=-c^2$, that level is no longer in the gap. Without the source term, $\rho^2u$ is constant, so an error in a starting angle shrinks as $1/\rho^2$ while $\rho$ grows.

### The energies

Equation (4) was integrated in the variable $\ln r$ with an adaptive step, and the roots of $D+n\pi$ were found by bracketing. Energies are in eV. The last column is $E(2s_{1/2})-E(2p_{1/2})$, formed before rounding.

| $Z$ | $2s_{1/2}$ | $2p_{1/2}$ | $2p_{3/2}$ | splitting |
|---|---|---|---|---|
| 100 | −42 050 | −42 130 | −35 230 | 79 |
| 110 | −54 150 | −54 400 | −42 960 | 250 |
| 120 | −69 800 | −70 640 | −51 580 | 840 |
| 130 | −90 870 | −93 870 | −61 140 | 3 000 |
| 140 | −120 500 | −131 700 | −71 700 | 11 200 |
| 150 | −162 600 | −203 200 | −83 330 | 40 600 |
| 160 | −219 900 | −342 600 | −96 120 | 123 000 |
| 170 | −291 200 | −578 900 | −110 200 | 288 000 |
| 180 | −373 800 | −917 400 | −125 700 | 544 000 |
| 185 | −418 800 | not bound | −134 000 | none |

Nothing special happens at $Z=137$. At $Z=100$ the splitting is the difference of two upward size shifts, $92.5-13.9\approx79$ eV. At $Z=180$ it exceeds the whole binding energy of $2s_{1/2}$.

The $2p_{3/2}$ level stays close to (2). Its size shift is 0.13 eV at $Z=180$, about one part in a million of its binding energy, and 0.22 eV at $Z=185$. These small differences were obtained in 25-digit arithmetic, by joining a power series inside the sphere to decaying Whittaker functions outside.

"Weakly affected" does not mean a constant energy. Expanding (2),

$$E_{2p_{3/2}}=-\frac{Z^2}{8}-\frac{Z^4}{128c^2}-\dots,$$

so the binding grows faster than $Z^2$. From $Z=100$ to 180 it grows by a factor 3.57, against 3.24 for $Z^2$. The corresponding factors are 8.9 for $2s_{1/2}$ and 21.8 for $2p_{1/2}$.

### Why $2p_{1/2}$ falls fastest

Vary $Z$ at fixed $R$. In (4) $Z$ enters through $V/c$, and $\partial V/\partial Z=V/Z$. The steps that led to (6) now give $\partial D/\partial Z=\int\rho^2(V/Z)\,dr/[c\rho^2(r_m)]$. Keeping $D$ fixed along a level,

$$\frac{dW}{dZ}=-\frac{\partial D/\partial Z}{\partial D/\partial W}=\frac{\langle V\rangle}{Z}.$$

A level falls quickly when its electron is close to the nucleus. At $Z=170$, the functions from (4) and (5) give:

| level | $\langle r\rangle$ (angstrom) | weight of $F^2$ | $\langle V\rangle/Z$ (eV) |
|---|---|---|---|
| $2s_{1/2}$ | 0.0057 | 0.20 | −7 900 |
| $2p_{1/2}$ | 0.0014 | 0.23 | −29 500 |
| $2p_{3/2}$ | 0.0129 | 0.11 | −1 470 |

The total weight of the small component hardly separates $2p_{1/2}$ from $2s_{1/2}$. What separates them is where the density sits: the mean radius of $2p_{1/2}$ is about four times smaller.

The equation at the lower edge of the gap suggests the reason. Put $W=-c^2$ in (1) outside the nucleus:

$$\zeta F=rG'+\kappa G,\qquad rF'=\kappa F+(2cr-\zeta)G.$$

Multiply the second equation by $\zeta$ and insert the first. The terms $\kappa rG'$ cancel, and with $\zeta c=Z$,

$$r^2G''+rG'=(\kappa^2-\zeta^2+2Zr)G. \tag{7}$$

Divided by $r^2$, the right side contains the inverse-square term $(\kappa^2-\zeta^2)G/r^2$. For $\zeta>1$ this term is attractive when $|\kappa|=1$, while for $|\kappa|=2$ it stays repulsive until $\zeta=2$, or $Z\approx274$. Both $2s_{1/2}$ and $2p_{1/2}$ feel the attraction. They differ in their place in the sequence: $G$ has no node for $2p_{1/2}$, the first level with $\kappa=+1$, and one node for $2s_{1/2}$, the second level with $\kappa=-1$. The node persists at $Z=170$, although the first level with $\kappa=-1$, $1s_{1/2}$, has by then just left the gap (see below). The node goes with a wider density. At $Z=169$, where $1s_{1/2}$ is still bound, the mean radius is 0.0012 angstrom for $1s_{1/2}$ and 0.0014 angstrom for $2p_{1/2}$, both without a node. For $2s_{1/2}$ it is 0.0058 angstrom, and 92 percent of the density lies outside the node.

### Where $2p_{1/2}$ leaves the gap

Set $s=\sqrt{8Zr}$ in (7). Since $r\,d/dr=\frac s2\,d/ds$, it becomes

$$s^2\frac{d^2G}{ds^2}+s\frac{dG}{ds}=(s^2-4\nu^2)G,\qquad \nu=\sqrt{\zeta^2-\kappa^2}.$$

This is the modified Bessel equation of order $2i\nu$. Its decaying solution is $G=K_{2i\nu}(\sqrt{8Zr})$, which falls off essentially as $e^{-\sqrt{8Zr}}$. The state is thus still localized when it reaches the edge, held by the repulsive term $2Zr$ in (7). The critical charge follows by matching $F/G$ at the surface:

$$\zeta\left.\frac FG\right|_{R,\,\rm inside}=\kappa+\frac s2\,\frac{K'_{2i\nu}(s)}{K_{2i\nu}(s)},\qquad s=\sqrt{8ZR}.$$

With the inside ratio from the power series of (1), the numerical root for $\kappa=+1$ is $Z_c\approx182.6$. The table agrees. At $Z=180$ the level is $1\,022\,000-917\,400\approx104\,600$ eV above the edge. Its mean slope over the preceding ten charges is $(917\,400-578\,900)/10\approx33\,900$ eV per unit charge, which would put the crossing near $180+3.1$. The slope is still steepening, so the crossing comes slightly earlier.

Beyond $Z_c$ the energy would lie below $-c^2$. There $W^2/c^2-c^2$ is positive, solutions of (1) oscillate at large $r$, and no normalizable level remains. For this reason the table has no $2p_{1/2}$ entry at $Z=185$.

The value of $Z_c$ belongs to the nuclear model. A radius 10 percent larger moves it to about 184.5, still below 185, but the margin is thin: at 13 percent it is about 185.0, and at 15 percent the level is still bound at $Z=185$. The effects left out would move it too. The same condition with $\kappa=-1$ gives $Z_c\approx169.7$ for $1s_{1/2}$, so in the last part of the range the lowest level has already left the gap.

## Answer

In this model $2s_{1/2}$ and $2p_{3/2}$ are bound at every charge in the table, while $2p_{1/2}$ is bound up to $Z_c\approx182.6$. At $Z=180$ it lies 544 000 eV below $2s_{1/2}$. Nuclear size moves $2p_{3/2}$ by less than 1 eV at the charges where the shift was quoted. For $2s_{1/2}$ and $2p_{1/2}$ it is already large below $\zeta=1$: at $Z=130$ it raises them by about 5 600 and 2 600 eV from the common point value $-96\,400$ eV. Once $\zeta>1$ it is indispensable, because the finite nucleus is then what defines these levels. At $Z=150$, halving the radius lowers them by about 17 900 and 31 600 eV.
